# Choosing the Order of Kolafa's Always Stable Predictor-Corrector for Induced Dipoles: a program that tests the result

```python
"""Always stable predictor-corrector (ASPC) for induced dipoles.

Result under test, for K stored dipole sets (Kolafa's order k = K-2):
  predictor  p = sum_j B_j mu(t+h-j*h),
             B_j = (-1)^(j+1) j C(2K,K-j)/C(2K-2,K-1)
  corrector  mu(t+h) = w*M(p) + (1-w)*p,   w = K/(2K-1)
M(mu) = alpha*(E0 + T mu) is one self-consistency iteration.  With fixed nuclei
the scheme is stable if all eigenvalues of alpha*T lie between -1 and 1.  In
dynamics the mean energy drift is
  dE/dt = -kappa h^(2K-1) < d.(alpha^-1 (K-1)/K + T).d >,
  d = K-th time derivative of mu,   kappa = K/C(2K-2,K-1).
K = 1 is one plain iteration started from the previous dipoles.
Units: angstrom, fs, u, eV, elementary charge; polarizability in angstrom^3.
"""
from math import comb, factorial
import numpy as np
import sympy as sp
from scipy import constants as sc

COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10      # eV angstrom
ACC = sc.e / sc.atomic_mass * 1e-10                  # (eV/A/u) -> A/fs^2
KB = sc.k / sc.e                                     # eV/K
TO_MEV_PS = 1e6                                      # eV/fs -> meV/ps

CORNERS = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)])
Q = (-1.0) ** CORNERS.sum(1)                         # +1 potassium, -1 chlorine
ALPHA = np.where(Q > 0, 0.8, 3.0)
MASS = np.where(Q > 0, 39.10, 35.45)
N = len(Q)
REP_A, REP_RHO = 2000.0, 0.33                        # Born-Mayer, unlike ions
EYE = np.eye(N)
OFF = 1.0 - EYE
QQ = np.outer(Q, Q)
UNLIKE = (QQ < 0).astype(float)
AL = ALPHA[:, None]
rng = np.random.default_rng(7)


def pair_terms(x):
    """Distances and inverse powers 1/r, 1/r^3, 1/r^5 (zero on the diagonal)."""
    sq = (x * x).sum(-1)
    r2 = sq[..., :, None] + sq[..., None, :] - 2 * x @ x.swapaxes(-1, -2)
    r2 = r2 * OFF + EYE
    r = np.sqrt(r2)
    inv1 = OFF / r
    inv3 = inv1 / r2
    return r, inv1, inv3, inv3 / r2


def charge_field(x, inv3):
    w = inv3 * Q
    return x * w.sum(-1)[..., None] - w @ x


def dipole_field(x, inv3, inv5, mu):
    b = x @ mu.swapaxes(-1, -2) - (x * mu).sum(-1)[..., None, :]
    w = 3 * b * inv5
    return x * w.sum(-1)[..., None] - w @ x - inv3 @ mu


def energy_forces(x, terms, mu):
    """Energy functional U(x,mu) and forces at fixed dipoles."""
    r, inv1, inv3, inv5 = terms
    b = x @ mu.swapaxes(-1, -2) - (x * mu).sum(-1)[..., None, :]
    a = -b.swapaxes(-1, -2)
    m = mu @ mu.swapaxes(-1, -2)
    cm = Q[:, None] * b - Q * a + m
    ab = a * b
    rep = REP_A * np.exp(-r / REP_RHO) * UNLIKE
    pair = COUL * (QQ * inv1 + cm * inv3 - 3 * ab * inv5) + rep
    energy = 0.5 * pair.sum((-1, -2)) + 0.5 * COUL * (mu * mu / AL).sum((-1, -2))
    g = COUL * (-QQ * inv3 - 3 * cm * inv5 + 15 * ab * inv5 * inv1 * inv1)
    g = g - rep * inv1 / REP_RHO
    ci = COUL * (-Q * inv3 - 3 * b * inv5)
    cj = COUL * (Q[:, None] * inv3 - 3 * a * inv5)
    grad = (x * g.sum(-1)[..., None] - g @ x
            + mu * ci.sum(-1)[..., None] + cj @ mu)
    return energy, -grad


def converge(x, terms, e0, mu, tol=1e-11):
    """Plain self-consistent iteration; returns dipoles and iteration count."""
    for count in range(1, 301):
        new = AL * (e0 + dipole_field(x, terms[2], terms[3], mu))
        change = np.abs(new - mu).max()
        mu = new
        if change < tol:
            return mu, count
    raise RuntimeError("self-consistent iteration did not converge")


def relaxed(x):
    terms = pair_terms(x)
    e0 = charge_field(x, terms[2])
    mu, _ = converge(x, terms, e0, AL * e0)
    energy, force = energy_forces(x, terms, mu)
    return energy, force, mu


def coupling_matrix(x):
    """Matrix alpha*T, built column by column from unit dipoles."""
    terms = pair_terms(x)
    unit = np.eye(3 * N).reshape(3 * N, N, 3)
    field = AL * dipole_field(x, terms[2], terms[3], unit)
    return field.reshape(3 * N, 3 * N).T


def displaced(x, step):
    shift = step * np.eye(3 * N).reshape(3 * N, N, 3)
    return np.concatenate([x + shift, x - shift])


def hessian(x, step=1e-3):
    f = relaxed(displaced(x, step))[1].reshape(2, 3 * N, 3 * N)
    h = -(f[0] - f[1]) / (2 * step)
    return 0.5 * (h + h.T)


def predictor(depth):
    norm = comb(2 * depth - 2, depth - 1)
    return np.array([(-1) ** (j + 1) * j * comb(2 * depth, depth - j) / norm
                     for j in range(1, depth + 1)])


def run(x, v, h, steps, depth, tight=False):
    """Velocity Verlet with ASPC dipoles, or tight iteration if tight is True."""
    coeff, omega = predictor(depth), depth / (2 * depth - 1)
    m = MASS[:, None]
    _, force, mu = relaxed(x)
    past, evaluations = [mu], 0
    shape = (steps,) + x.shape
    out = {key: np.empty(shape) for key in ("x", "v", "f", "mu")}
    out["e"] = np.empty((steps, x.shape[0]))
    for n in range(steps):
        v = v + 0.5 * h * ACC * force / m
        x = x + h * v
        terms = pair_terms(x)
        e0 = charge_field(x, terms[2])
        starting = len(past) < depth
        guess = past[0] if starting else sum(b * p for b, p in zip(coeff, past))
        if tight or starting:
            mu, count = converge(x, terms, e0, guess)
        else:
            image = AL * (e0 + dipole_field(x, terms[2], terms[3], guess))
            mu, count = omega * image + (1 - omega) * guess, 1
        evaluations += count
        past = [mu] + past[:depth - 1]
        energy, force = energy_forces(x, terms, mu)
        v = v + 0.5 * h * ACC * force / m
        out["x"][n], out["v"][n], out["f"][n], out["mu"][n] = x, v, force, mu
        out["e"][n] = energy + 0.5 * (m * v * v).sum((-1, -2)) / ACC
    out["cost"] = evaluations / steps
    return out


def shadow_energy(out, h):
    """Energy with the h^2 correction of velocity Verlet (inner frames)."""
    v, f = out["v"], out["f"]
    rate = (v[1:-1] * (f[2:] - f[:-2])).sum((-1, -2)) / (2 * h)
    square = ACC * (f[1:-1] ** 2 / MASS[:, None]).sum((-1, -2))
    return out["e"][1:-1] - h * h / 12 * rate - h * h / 24 * square


SKIP = 100                                           # start-up frames left out


def measured_drift(out, h):
    e = shadow_energy(out, h)[SKIP:]
    t = h * np.arange(len(e))
    t = t - t.mean()
    return TO_MEV_PS * (t @ e) / (t @ t)


def predicted_drift(out, h, depth):
    d = np.diff(out["mu"][SKIP:], depth, axis=0)
    x = out["x"][SKIP + depth // 2:][:len(d)]
    d, x = d[::3], x[::3]
    terms = pair_terms(x)
    qd = (depth - 1) / depth * d / AL + dipole_field(x, terms[2], terms[3], d)
    kappa = depth / comb(2 * depth - 2, depth - 1)
    return -TO_MEV_PS * kappa / h * COUL * (d * qd).sum((-1, -2)).mean(0)


def sem(values):
    return values.std(ddof=1) / np.sqrt(len(values))


# --- coefficients from their defining conditions, and the stability limits ---
for K in range(1, 7):
    rows = [[1] * K] + [[j ** p for j in range(1, K + 1)]
                        for p in range(1, 2 * K - 2, 2)]
    solved = sp.Matrix(rows).LUsolve(sp.Matrix([1] + [0] * (K - 1)))
    B = predictor(K)
    assert np.allclose([float(s) for s in solved], B, rtol=0, atol=1e-12)
    theta = np.linspace(0.1, 3.1, 31)
    direct = np.exp(-1j * np.outer(theta, np.arange(1, K + 1))) @ B
    kap = K / comb(2 * K - 2, K - 1)
    closed = -kap * (2 - 2 * np.cos(theta)) ** (K - 1) * np.sin(theta)
    assert np.allclose(direct.imag, closed, rtol=0, atol=1e-11)
    if K > 1:
        second_moment = B @ np.arange(1, K + 1) ** 2
        assert abs(second_moment + K / (2 * K - 3)) < 1e-11

    def radius(lam):
        s = 1 - K / (2 * K - 1) * (1 - lam)
        return np.abs(np.roots(np.r_[1.0, -s * B])).max()
    assert max(radius(lam) for lam in np.linspace(-0.99, 0.9, 64)) < 1 - 1e-9
    assert radius(-1.01) > 1 and radius(1.01) > 1

# --- equilibrium geometry (a distorted cube) by Newton steps, and vibrations ---
x0 = 2.9 * (CORNERS - 0.5)
for _ in range(12):
    f0 = relaxed(x0)[1].ravel()
    x0 = x0 + (np.linalg.pinv(hessian(x0), rcond=1e-3, hermitian=True)
               @ f0).reshape(N, 3)
u0, f0, mu0 = relaxed(x0)
assert np.abs(f0).max() < 1e-6
root_mass = np.sqrt(np.repeat(MASS, 3))
modes = np.linalg.eigvalsh(hessian(x0) * ACC / np.outer(root_mass, root_mass))
assert modes[6] > 1e-6 and modes[6] > 5 * np.abs(modes[:6]).max()
freq = np.sqrt(modes[6:])                            # rad/fs
lam = np.linalg.eigvals(coupling_matrix(x0)).real

# --- forces against finite differences, fixed and self-consistent dipoles ---
xt = x0 + 0.1 * rng.standard_normal((N, 3))
mt = 0.3 * rng.standard_normal((N, 3))
xd = displaced(xt, 1e-4)
ed = energy_forces(xd, pair_terms(xd), np.broadcast_to(mt, xd.shape))[0]
numeric = -(ed[:3 * N] - ed[3 * N:]) / 2e-4
force_err = np.abs(numeric - energy_forces(xt, pair_terms(xt), mt)[1].ravel()).max()
ed = relaxed(xd)[0]
numeric = -(ed[:3 * N] - ed[3 * N:]) / 2e-4
force_err_scf = np.abs(numeric - relaxed(xt)[1].ravel()).max()
assert force_err < 1e-5 and force_err_scf < 1e-5

# --- frozen cluster, polarizabilities scaled just below and above the limit ---
growth = {}
for target in (0.97, 1.03):
    C = coupling_matrix(x0) * target / np.abs(lam).max()
    new, old = rng.standard_normal((2, 3 * N))
    size0 = np.linalg.norm(new)
    for _ in range(2000):
        guess = 2 * new - old
        new, old = guess / 3 + 2 / 3 * (C @ guess), new
    growth[target] = np.linalg.norm(new) / size0
assert growth[0.97] < 1e-3 and growth[1.03] > 1e3

# --- common phase points: thermal velocities, no net or angular momentum ---
R, H = 16, 4.0
m3 = MASS[:, None]
v0 = rng.standard_normal((R, N, 3)) * np.sqrt(KB * 600.0 * ACC / m3)
xs = np.broadcast_to(x0 - (m3 * x0).sum(0) / MASS.sum(), v0.shape).copy()
v0 -= (m3 * v0).sum(1, keepdims=True) / MASS.sum()
ang = (m3 * np.cross(xs, v0)).sum(1)
inertia = (np.eye(3) * (m3 * xs * xs).sum((1, 2))[:, None, None]
           - np.einsum("i,ria,rib->rab", MASS, xs, xs))
spin = np.linalg.solve(inertia, ang[..., None])[..., 0]
v0 -= np.cross(spin[:, None, :], xs)
burn = run(xs, v0, H, 500, 3, tight=True)
xs, vs = burn["x"][-1], burn["v"][-1]

# --- dipole lag behind self-consistency, K = 3, small step ---
short = run(xs, vs, 0.5, 60, 3)
scf = [relaxed(short["x"][n][0])[2].ravel() for n in (39, 40, 41)]
lag = short["mu"][40][0].ravel() - scf[1]
S = 0.4 * np.eye(3 * N) + 0.6 * coupling_matrix(short["x"][40][0])
lag_law = -0.5 * np.linalg.solve(np.eye(3 * N) - S,
                                 S @ (scf[0] - 2 * scf[1] + scf[2]))
lag_err = np.linalg.norm(lag - lag_law) / np.linalg.norm(lag)
assert lag_err < 0.02

# --- energy drift of the methods ---
plans = [("SCF", H, 2500, 3, True), ("K=1", H, 750, 1, False),
         ("K=2", H, 2500, 2, False), ("K=3", H, 2500, 3, False),
         ("K=4", H, 2500, 4, False), ("K=2 half step", H / 2, 3000, 2, False)]
table = {}
for name, h, steps, K, tight in plans:
    out = run(xs, vs, h, steps, K, tight)
    got = measured_drift(out, h)
    law = np.zeros(R) if tight else predicted_drift(out, h, K)
    error = out["mu"][-1] - relaxed(out["x"][-1])[2]
    table[name] = dict(h=h, time=h * steps / 1000, drift=got.mean(), sem=sem(got),
                       law=law.mean(), gap=(got - law).mean(), gsem=sem(got - law),
                       cost=out["cost"], err=np.sqrt((error ** 2).mean()))
    if tight:
        raw = 1000 * out["e"][1:-1][SKIP:].std(0).mean()
        fine = 1000 * shadow_energy(out, h)[SKIP:].std(0).mean()
        kinetic = 0.5 * (m3 * out["v"] ** 2).sum((-1, -2)).mean() / ACC
        temperature = 2 * kinetic / ((3 * N - 6) * KB)
assert fine < raw / 3
for name in ("K=1", "K=2", "K=3", "K=2 half step"):
    row = table[name]
    # 20 % for higher orders in h, plus the sampling error of the trajectories
    assert abs(row["gap"]) < 0.2 * abs(row["law"]) + 3 * row["gsem"], (name, row)
for name in ("K=2", "K=2 half step"):
    assert table[name]["gsem"] < 0.15 * abs(table[name]["law"]), table[name]
    assert table[name]["drift"] < 0
order = np.log2(table["K=2"]["drift"] / table["K=2 half step"]["drift"])
assert 2.4 < order < 3.6, order
assert abs(table["SCF"]["drift"]) < abs(table["K=2"]["drift"]) / 20
assert abs(table["K=3"]["drift"]) < abs(table["K=2"]["drift"]) / 5
assert abs(table["K=1"]["drift"]) > abs(table["K=3"]["drift"])

# --- size of neglected effects at the equilibrium geometry ---
hbar_ev_fs = sc.hbar / sc.e * 1e15
zero_point = 0.5 * hbar_ev_fs * freq.sum()
r, inv1, inv3, inv5 = pair_terms(x0)
e0 = charge_field(x0, inv3)
induction = -0.5 * COUL * (mu0 * e0).sum()
y = r / REP_RHO
damp = 1 - np.exp(-y) * sum(y ** n / factorial(n) for n in range(5))
e0d = charge_field(x0, inv3 * damp)
mud, _ = converge(x0, (r, inv1, inv3, inv5), e0d, AL * e0d)
induction_damped = -0.5 * COUL * (mud * e0d).sum()
EXCITE = 10.0                                        # eV, rough London energy
dispersion = -0.5 * (0.75 * EXCITE * np.outer(ALPHA, ALPHA) * inv3 ** 2).sum()

print(f"alpha K+, Cl-: {ALPHA[0]:.1f}, {ALPHA[1]:.1f} A^3")
print(f"masses K, Cl: {MASS[0]:.2f}, {MASS[1]:.2f} u")
print(f"Born-Mayer A, rho: {REP_A:.0f} eV, {REP_RHO:.2f} A")
print(f"K-Cl edge: {r[0, 1]:.4f} A; energy of cluster: {u0:.3f} eV")
print(f"dipole on K+, Cl-: {np.linalg.norm(mu0[0]):.4f}, "
      f"{np.linalg.norm(mu0[1]):.4f} e A")
print(f"eigenvalues of alpha*T: {lam.min():.4f} to {lam.max():.4f}")
wn = freq * 1e15 / (2 * np.pi * sc.c * 100)
print(f"vibrations: {wn[0]:.1f} to {wn[-1]:.1f} cm^-1")
print(f"highest frequency times 4 fs: {freq[-1] * H:.4f} rad")
for K in (1, 2, 3, 4):
    print(f"K={K} B:", " ".join(f"{b:.4f}" for b in predictor(K)),
          f"; omega {K / (2 * K - 1):.4f}")
print(f"force error, fixed dipoles: {force_err:.1e} eV/A")
print(f"force error, converged dipoles: {force_err_scf:.1e} eV/A")
for target, g in growth.items():
    print(f"frozen, K=2, max|lambda|={target}: size ratio {g:.1e} in 2000 steps")
print(f"lag law, K=3, 0.5 fs: relative mismatch {lag_err:.1e}")
print(f"trajectories: {R}; mean temperature (SCF): {temperature:.1f} K")
print(f"SCF energy ripple: raw {raw:.3f} meV, shadow {fine:.4f} meV")
for name, row in table.items():
    print(f"{name}: step {row['h']:.0f} fs, length {row['time']:.1f} ps, "
          f"{row['cost']:.2f} field evaluations/step")
    print(f"  drift {row['drift']:.5f} +- {row['sem']:.5f} meV/ps")
    if name != "SCF":
        print(f"  predicted drift {row['law']:.5f} meV/ps")
    print(f"  rms dipole error {row['err']:.1e} e A")
print(f"K=2 drift order in h (4 fs against 2 fs): {order:.2f}")
to_kelvin = 1e-3 / ((3 * N - 6) * KB)
for name in ("K=1", "K=2", "K=3"):
    print(f"{name} drift at 4 fs: {table[name]['drift'] * to_kelvin:.5f} K/ps")
print(f"neglected zero-point energy: {zero_point:.4f} eV")
print(f"highest quantum / (k_B T): {hbar_ev_fs * freq[-1] / (KB * temperature):.3f}")
print(f"induction energy: {induction:.4f} eV; damped: {induction_damped:.4f} eV")
print(f"neglected dispersion (rough, {EXCITE:.0f} eV): {dispersion:.3f} eV")
print("PASS")
```

It prints:

```
alpha K+, Cl-: 0.8, 3.0 A^3
masses K, Cl: 39.10, 35.45 u
Born-Mayer A, rho: 2000 eV, 0.33 A
K-Cl edge: 2.8453 A; energy of cluster: -26.761 eV
dipole on K+, Cl-: 0.0933, 0.4282 e A
eigenvalues of alpha*T: -0.4282 to 0.2394
vibrations: 78.3 to 201.4 cm^-1
highest frequency times 4 fs: 0.1517 rad
K=1 B: 1.0000 ; omega 1.0000
K=2 B: 2.0000 -1.0000 ; omega 0.6667
K=3 B: 2.5000 -2.0000 0.5000 ; omega 0.6000
K=4 B: 2.8000 -2.8000 1.2000 -0.2000 ; omega 0.5714
force error, fixed dipoles: 2.1e-08 eV/A
force error, converged dipoles: 1.8e-08 eV/A
frozen, K=2, max|lambda|=0.97: size ratio 1.4e-42 in 2000 steps
frozen, K=2, max|lambda|=1.03: size ratio 3.4e+37 in 2000 steps
lag law, K=3, 0.5 fs: relative mismatch 1.9e-03
trajectories: 16; mean temperature (SCF): 258.8 K
SCF energy ripple: raw 0.176 meV, shadow 0.0013 meV
SCF: step 4 fs, length 10.0 ps, 21.53 field evaluations/step
  drift 0.00000 +- 0.00001 meV/ps
  rms dipole error 7.9e-13 e A
K=1: step 4 fs, length 3.0 ps, 1.00 field evaluations/step
  drift 3.40518 +- 5.29185 meV/ps
  predicted drift 3.92284 meV/ps
  rms dipole error 7.0e-04 e A
K=2: step 4 fs, length 10.0 ps, 1.01 field evaluations/step
  drift -2.59744 +- 0.32387 meV/ps
  predicted drift -2.60143 meV/ps
  rms dipole error 2.7e-04 e A
K=3: step 4 fs, length 10.0 ps, 1.02 field evaluations/step
  drift -0.07731 +- 0.01267 meV/ps
  predicted drift -0.07305 meV/ps
  rms dipole error 1.7e-04 e A
K=4: step 4 fs, length 10.0 ps, 1.03 field evaluations/step
  drift -0.00381 +- 0.00110 meV/ps
  predicted drift -0.00286 meV/ps
  rms dipole error 1.6e-04 e A
K=2 half step: step 2 fs, length 6.0 ps, 1.01 field evaluations/step
  drift -0.32801 +- 0.03699 meV/ps
  predicted drift -0.32466 meV/ps
  rms dipole error 4.6e-05 e A
K=2 drift order in h (4 fs against 2 fs): 2.99
K=1 drift at 4 fs: 2.19531 K/ps
K=2 drift at 4 fs: -1.67456 K/ps
K=3 drift at 4 fs: -0.04984 K/ps
neglected zero-point energy: 0.1522 eV
highest quantum / (k_B T): 1.120
induction energy: -2.0022 eV; damped: -1.5693 eV
neglected dispersion (rough, 10 eV): -0.488 eV
PASS
```
